# Censored Weibull Breakdown Fits by One-Dimensional Safeguarded Newton Iteration

## Result

A life test of $n$ nominally identical dielectric structures gives observed times $t_i>0$. Of these, $r\ge 1$ are breakdown times and form the set $F$. The others are right-censored: the structure was still intact when its observation ended at $t_i$. Breakdown times are taken to be independent, with survival probability

$$S(t)=\exp[-(t/\eta)^\beta],$$

where $\beta$ is the slope and $\eta$ the scale. Censoring must carry no information about the later breakdown of the unit removed.

Let $t_{\max}$ be the largest observed time, censored times included, and define

$$d_i=\ln\frac{t_{\max}}{t_i}\ge 0,\qquad D=\frac1r\sum_{i\in F}d_i,\qquad w_i=e^{-\beta d_i},\qquad W=\sum_i w_i .$$

Sums without a label run over all units. Let $A$ and $V$ be the mean and variance of $d$ with weights $w_i/W$, and let $k$ be the number of units with $d_i=0$. If at least one failure precedes $t_{\max}$, so that $D>0$, the maximum-likelihood slope $\beta_*$ is the unique root of

$$g(\beta)=\frac1\beta-D+A(\beta),\qquad g'(\beta)=-\frac1{\beta^2}-V(\beta), \tag{1}$$

and it lies in the bracket

$$\frac1D<\beta_*<\frac1D\left[1+\frac{n-k}{ke}\right]. \tag{2}$$

The scale follows from $\eta=t_{\max}(W/r)^{1/\beta_*}$. If no failure precedes $t_{\max}$, there is no finite maximum-likelihood pair.

## Eliminating the scale

A failure contributes the probability density $-S'(t)=(\beta/\eta)(t/\eta)^{\beta-1}e^{-(t/\eta)^\beta}$ to the likelihood. A censored unit contributes $S(t)$, since all that is known is that it survived to $t$. Taking logarithms and adding,

$$\ln L=r\ln\beta-r\beta\ln\eta+(\beta-1)\sum_{i\in F}\ln t_i-\sum_i\left(\frac{t_i}{\eta}\right)^\beta. \tag{3}$$

At fixed $\beta$, differentiate with respect to $\ln\eta$:

$$\frac{\partial\ln L}{\partial\ln\eta}=-r\beta+\beta\sum_i\left(\frac{t_i}{\eta}\right)^\beta .$$

The second derivative, $-\beta^2\sum_i(t_i/\eta)^\beta$, is negative, so the stationary point is the unique maximum at that slope. Since $t_i=t_{\max}e^{-d_i}$, it satisfies

$$\eta^\beta=\frac1r\sum_i t_i^\beta=\frac{t_{\max}^\beta W}{r}. \tag{4}$$

At this scale the last sum in (3) equals $r$. Also $\sum_F\ln t_i=r\ln t_{\max}-rD$. Substitution gives

$$\ln L_p=r\ln\beta-r\beta\ln t_{\max}-r\ln\frac Wr+(\beta-1)(r\ln t_{\max}-rD)-r .$$

The terms in $\beta\ln t_{\max}$ cancel, leaving

$$\ln L_p(\beta)=r\,[\ln\beta-\ln W(\beta)-\beta D]+\text{constant}. \tag{5}$$

Because $W'=-\sum_i d_iw_i=-AW$, the derivative of (5) is $r(1/\beta-D+A)=rg$. Writing $A=\sum d_iw_i/W$ and differentiating once more,

$$A'=-\frac{\sum_i d_i^2w_i}{W}+\left(\frac{\sum_i d_iw_i}{W}\right)^2=-V,$$

which proves (1).

The function $g$ depends on ratios of times, so the slope does not depend on the time unit. The form with $d_i$ is also numerically safe: every weight lies between 0 and 1 and $W\ge k\ge1$. Direct evaluation of $t_i^\beta$ could overflow.

## Existence, uniqueness and the bracket

As $\beta\to0$, $g\to+\infty$. As $\beta\to\infty$, the weights concentrate on units with $d_i=0$, so $A\to0$ and $g\to-D$. Since $g'<0$, there is one root when $D>0$. The profile likelihood rises before it and falls after it, so the root gives the global maximum.

If $D=0$, then $g\ge1/\beta$ for every slope. Integrating this inequality shows that $\ln L_p$ grows at least as fast as $r\ln\beta$, without bound. With no failures at all, $\ln L=-\sum_i(t_i/\eta)^\beta$ approaches its upper limit zero as $\eta\to\infty$ but never reaches it. Both cases must be refused, not iterated.

For $D>0$ some $d_i$ is positive, hence $A>0$. At the root $1/\beta_*=D-A<D$, which is the lower limit in (2). For the upper limit use $xe^{-x}\le1/e$ with $x=\beta d_i$. The $k$ units at $t_{\max}$ contribute nothing to the numerator of $A$, while they alone contribute $k$ to its denominator. Therefore

$$A=\frac{1}{\beta W}\sum_i\beta d_i e^{-\beta d_i}<\frac{n-k}{ke\beta}.$$

Inserting this in $1/\beta_*=D-A$ gives $1/\beta_*>D-(n-k)/(ke\beta_*)$. Multiplication by $\beta_*/D$ and rearrangement give the upper limit.

Two small cases show what censoring does. Let one unit fail at log-distance $d$ before $t_{\max}$, and let $m$ others be censored at $t_{\max}$. With $x=\beta d$, the equation $g=0$ becomes

$$\frac1x=1-\frac{e^{-x}}{m+e^{-x}}=\frac{m}{m+e^{-x}},\qquad\text{or}\qquad x=1+\frac{e^{-x}}m .$$

For $m=1$ this gives $\beta_*\approx1.28/d$. For $m\to\infty$ the slope tends to $1/d=1/D$, so the lower limit in (2) cannot be improved by a constant factor. If instead there are two units and both fail, then $D=d/2$ and $g=0$ becomes $x\tanh(x/2)=2$, with $\beta_*\approx2.40/d$. The same two times give nearly twice the slope when the later one is a breakdown.

## Safeguarded iteration

Newton's step is $\beta_{\rm new}=\beta-g/g'$. Far above the root, $A$ and $\beta^2V$ become small and the step tends to

$$\beta_{\rm new}\simeq\beta+\beta^2\left(\frac1\beta-D\right)=2\beta-D\beta^2,$$

which is negative for $\beta>2/D$. This form holds only far above the root, so $2/D$ is not the actual threshold; in large uncensored samples the root itself can exceed $2/D$. In the worked example below the Newton point stays positive up to about $\beta=3.1/D\approx3.8$ and is negative for starts well above that. An unprotected step from far above the root thus leaves the range of positive slopes. The following steps prevent this by keeping every new point inside a bracket:

1. Start at $\beta=1/D$, with the bracket (2).
2. Evaluate $g$ and $g'$. Stop if $\beta|g|\le\varepsilon$.
3. If $g>0$, move the lower end of the bracket to $\beta$; otherwise move the upper end.
4. Form the Newton point. Accept it if it lies inside the bracket and, after the first step, if its step is at most half the previous step. Otherwise take the midpoint of the bracket.
5. Return to step 2.

In exact arithmetic this converges. If bisection occurs infinitely often, each midpoint becomes an end of the bracket at the next evaluation, so the width tends to zero around the root. If bisection occurs finitely often, the remaining Newton steps at least halve each time and the iterates converge. Since the variance of numbers between 0 and $d_{\max}$ is at most $d_{\max}^2/4$, $|g'|\le D^2+d_{\max}^2/4$ throughout the bracket. Hence $|g|=|g'|\,|\beta_{\rm new}-\beta|$ tends to zero, and the limit is the root.

The halving rule can reject a useful Newton step. In the reduced model $g=1/\beta-c$, let $q=1-c\beta$. A Newton step has length $q(1-q)/c$ and changes $q$ to $q^2$, so the ratio of successive steps is $q(1+q)$. This exceeds one half if $q>0.366$, that is, if the start lies below about 63% of the root. Bisection can then cost extra evaluations but does not endanger convergence.

## Error of the computed slope

The residual gives a guaranteed error bound. Since $g(\beta_*)=0$,

$$g(\beta)=\left(\frac1\beta-\frac1{\beta_*}\right)+\left[A(\beta)-A(\beta_*)\right].$$

Both terms decrease with $\beta$ and vanish at $\beta_*$, so they have the same sign. Dropping the second can only reduce the magnitude, and multiplication by $\beta$ gives

$$\left|\frac{\beta}{\beta_*}-1\right|\le\beta|g(\beta)|. \tag{6}$$

The stopping test thus bounds the error relative to the true root, apart from rounding.

For the convergence rate, let $\delta=\beta-\beta_*$ and expand $g(\beta_*)=0$ about $\beta$:

$$0=g(\beta)-g'(\beta)\delta+\tfrac12g''(\xi)\delta^2,$$

with $\xi$ between $\beta$ and $\beta_*$. Division by $g'$ gives $g/g'=\delta-g''(\xi)\delta^2/(2g')$, and therefore

$$\delta_{\rm new}=\delta-\frac g{g'}=\frac{g''(\xi)}{2g'(\beta)}\,\delta^2 .$$

Close to the root the error is squared at each accepted Newton step, up to this factor.

Rounding sets a floor. An error $\Delta g$ in the evaluated function shifts the root by $\Delta g/|g'|$, a relative shift of $\beta_*\Delta g/(1+\beta_*^2V)$. In double precision a residual below about $10^{-16}$ is no evidence of a correspondingly small error when the terms of $g$ are of order one.

## Statistical error

The numerical error is usually negligible beside the sampling error. For a large sample, the variance of the slope is estimated by the inverse curvature of the profile likelihood:

$$s_\beta=\left[r\left(\frac1{\beta_*^2}+V\right)\right]^{-1/2}. \tag{7}$$

Eliminating $\eta$ has not discarded its uncertainty. With $\lambda=\ln\eta$ and subscripts for derivatives of $\ln L$, the condition $L_\lambda=0$ along the profile implies $L_{\beta\lambda}+L_{\lambda\lambda}\lambda'=0$. Hence

$$\frac{d^2\ln L_p}{d\beta^2}=L_{\beta\beta}+L_{\beta\lambda}\lambda'=L_{\beta\beta}-\frac{L_{\beta\lambda}^2}{L_{\lambda\lambda}} .$$

The negative reciprocal of this expression is the slope element of the inverse of the full two-parameter information matrix.

## Worked example

Twenty synthetic breakdown times were drawn with slope 1.5 and scale 60 h. Observation stops at 72 h, except on three channels that stop at 30 h. Times are recorded to 0.1 h. There are 14 failures, two units censored at 30 h and four at 72 h; the failures occur at 2.7, 21.0, 22.0, 26.9, 27.6, 29.7, 39.8, 41.2, 41.5, 47.6, 55.7, 55.9, 61.0 and 62.9 h.

Here $D=0.81833$, so the lower limit is $1/D=1.2220$. With $n=20$ and $k=4$ the upper limit is $1.2220\,[1+16/(4e)]=3.0202$. The iteration needs no bisection:

| Evaluation | $\beta$ | $g$ |
|---|---|---|
| 1 | 1.222000 | $3.4\times10^{-1}$ |
| 2 | 1.635748 | $7.6\times10^{-2}$ |
| 3 | 1.790666 | $5.7\times10^{-3}$ |
| 4 | 1.804096 | $3.579\times10^{-5}$ |
| 5 | 1.804182 | $1.4\times10^{-9}$ |

A sixth evaluation leaves a residual at rounding level. At the root $A=0.26406$ and $V=0.10919$, so

$$|g'|=\frac1{1.80418^2}+0.10919=0.4164 .$$

The step after the fourth evaluation is $3.579\times10^{-5}/0.4164=8.6\times10^{-5}$, as the table shows. At that point (6) bounds the relative error by $1.8041\times3.579\times10^{-5}=6.5\times10^{-5}$; the actual relative error is $4.8\times10^{-5}$.

With $W=9.5301$, the scale is

$$\eta=72\left(\frac{9.5301}{14}\right)^{1/1.80418}\ \text{h}=58.2\ \text{h}.$$

Direct numerical maximization of (3) over both parameters gives the same slope, 1.804182, and scale, 58.1773 h, to the digits printed.

Equation (7) gives $s_\beta=(14\times0.4164)^{-1/2}=0.414$, and the full information matrix gives the same value. The fit is therefore $1.80\pm0.41$. Its distance from the true slope, 0.30, is about 0.7 standard errors.

The method was also tested on 295 random data sets with 2 to 30 units, including tied times. Starts from both ends of (2) reached the same root, in at most 10 evaluations. Bisection was used 574 times in all from the lower end and 591 times from the upper end, so the safeguard is active from either start. Five further sets had no finite maximum and were refused.

### Small samples and early failures

In 2000 simulated repetitions of the test, with the fitted parameters taken as true, the mean fitted slope was $1.077\pm0.006$ times the input. The uncertainty is the standard error of that mean. For this test plan the estimator is thus biased upward by about 7 to 8%, and its standard deviation, 0.46 to 0.47, exceeds the large-sample value 0.41.

The consequence is larger for early failures. Setting $S(t)=0.999$ gives

$$t_{0.1\%}=\eta\,[-\ln0.999]^{1/\beta}=1.3\ \text{h}$$

for the fit, but 0.60 h for the true parameters. The central 90% of the simulated refits runs from about 0.3 to about 5 h. This range describes the scatter of the estimate at the fitted parameters; it is not a confidence interval. Twenty units determine the 0.1% time poorly even if the Weibull law holds.

### Recording error

Changing $\ln t_i$ by a small $\epsilon$ for a failure before $t_{\max}$ changes $d_i$ by $-\epsilon$. To first order,

$$\Delta\beta=\frac{\epsilon}{|g'|}\left\{\frac1r-\frac{w_i}{W}\,[1-\beta(d_i-A)]\right\}.$$

For the first failure, at 2.7 h, $d_i=3.283$ and $w_i=0.0027$, so the factor multiplying $\epsilon$ is 0.17. A rounding error of at most 0.05 h gives $|\epsilon|\le0.019$ and changes the slope by at most about 0.003. Rounding all the times changed it by $-0.0026$, far less than the sampling error.

## Incorrect treatment of censored units

Suppose that all censored units share one stop time and that every failure precedes it. In terms of logarithmic times,

$$g=\frac1\beta+\langle\ln t\rangle_F-m(\beta),$$

where $\langle\ln t\rangle_F$ is the mean over failures and $m$ is the mean over all units with weights $t_i^\beta$. Calling the censored units failures raises the first mean and leaves $m$ unchanged. Dropping them leaves the first mean unchanged and lowers $m$, because the largest times are removed. Either error raises $g$ at every slope, so its root, if one remains, moves upward.

A dense population of Weibull quantiles with slope 1.5, stopped at 72 h, gives 1.50 when treated correctly. It gives 1.95 when censored units are dropped and 2.06 when they are called failures. The proof does not cover the sample above, which has early removals, but there too the slope rises from 1.80, to 2.28 and 2.26 respectively.

## Comparison with real low-k structures

The example is set in the rough regime of an accelerated test on porous SiCOH comb capacitors: 35 nm spacing, 4 MV/cm and 373 K, hence 14 V across the gap. The field is far above that of use; roughly 1 V across the same gap gives 0.3 MV/cm. The fitted times belong to the stress condition, and carrying them to use conditions needs a separate acceleration law. Real combs break the assumption of identical units. Suppose that $\eta\propto e^{-\gamma E}$ with $\gamma=4$ cm/MV, and that the spacing has a standard deviation of 1 nm between combs at fixed voltage. To first order $\ln\eta$ then varies by $\gamma E\sigma_s/s=4\times4\times1/35=0.46$. In the dense population, with the stop time held at 72 h, this lowers the fitted slope from 1.50 to 1.33, or by 11%. A separate population with 5% weak units, whose scale is twenty times shorter, gives 1.25 on the finite quantile grid, which raises these slopes by about 0.003, and 1.24 in the continuum limit, a reduction of 17%. A temperature rise of 1 K, with an assumed activation energy of 0.5 eV, shortens the scale by about 4%.

A rough estimate of the spacing effect comes from adding variances. For a Weibull law the variance of $\ln t$ is $\pi^2/(6\beta^2)$. Adding $0.46^2$ and converting the sum back to a slope gives

$$\beta_{\rm app}\approx\left[\frac1{1.5^2}+\frac{6\times0.46^2}{\pi^2}\right]^{-1/2}=1.32 .$$

This estimate ignores censoring and the changed shape of the distribution. Its closeness to the fitted 1.33 is a coincidence: the two neglected effects nearly cancel here. To see this, remove the censoring and let $\ln\eta$ have a normal distribution with mean $\mu$ and standard deviation $\sigma$. Then

$$\ln\langle t^\beta\rangle=\beta\mu+\ln\Gamma(1+\beta/1.5)+\tfrac12\beta^2\sigma^2 .$$

The derivative of this expression is the weighted mean $m(\beta)$, and its value at $\beta=0$ is the plain mean of $\ln t$. With $x=\beta/1.5$, $\psi=\Gamma'/\Gamma$ and $\psi(1+x)=\psi(x)+1/x$, the condition $g=0$ becomes $\psi(x)=\psi(1)-1.5^2\sigma^2x$. For $\sigma=0.46$ this gives $x\approx0.80$, a slope of about 1.2. The changed shape thus lowers the fitted slope below the estimate, and censoring at 72 h raises it again. A slope fitted to non-identical structures thus combines the breakdown statistics of one structure with the variation between structures. The likelihood equation alone does not separate them, and a small value of $s_\beta$ does not show that the Weibull model is adequate.

## Computed results

```
true slope 1.5, true scale 60.0 h, units 20
stop times: 72.0 h; 3 channels 30.0 h
failure times (h): 2.7 21.0 22.0 26.9 27.6 29.7 39.8 41.2
failure times (h): 41.5 47.6 55.7 55.9 61.0 62.9
censored times (h): 30.0 30.0 72.0 72.0 72.0 72.0
failures r = 14, units at t_max k = 4
D = 0.818330, bracket = 1.222000 to 3.020196
iteration 0: beta 1.2220004792, g 3.375e-01, start
iteration 1: beta 1.6357481118, g 7.621e-02, Newton
iteration 2: beta 1.7906664485, g 5.664e-03, Newton
iteration 3: beta 1.8040961926, g 3.579e-05, Newton
iteration 4: beta 1.8041821452, g 1.446e-09, Newton
iteration 5: beta 1.8041821487, g -5.551e-17, Newton
evaluations 6, bisections 0
at root: sum of weights 9.530138, A 0.264063, V 0.109186
fitted slope 1.804182, fitted scale 58.1773 h
joint maximization: slope 1.804182, scale 58.1773 h
slope standard error: profile 0.41417, full 0.41417
Newton from beta 36.084 goes to -923.86
random sets fitted 295, degenerate sets refused 5
most evaluations in a random fit 10
bisections, all sets: low start 574, high start 591
sample slope, censored dropped 2.2839
sample slope, censored called failures 2.2646
population slope, correct treatment 1.5037
population slope, censored dropped 1.9470
population slope, censored called failures 2.0618
time to 0.1% failures at stress 1.2649 h
its 5-95% refit range 0.2956 to 5.1365 h
refits 2000: mean slope ratio 1.0771 +/- 0.0057
refit slope standard deviation 0.4632
spacing 35.0 nm, sd 1.0 nm, field 4.0 MV/cm
voltage 14.00 V, field acceleration 4.0 cm/MV
sd of ln(scale) from spacing 0.4556
population slope with spacing variation 1.3323
population slope with 5% weak units 1.2464
temperature 373.0 K, activation energy 0.5 eV
ln(scale) decrease for +1 K 0.0416
slope change from 0.1 h recording -2.60e-03
```
